# Kinetic-energy indicator alpha for eight electrons in a harmonic trap

## Problem

A meta-GGA functional can receive, besides the density and its gradient, the kinetic-energy density of the occupied orbitals. Several of these functionals, SCAN among them, use it through the dimensionless indicator

$$\alpha=\frac{\tau-\tau_W}{\tau_{\rm unif}} .$$

Hartree atomic units are used throughout, and the density is spin-unpolarized. With $a$ running over doubly occupied spatial orbitals, which are taken real,

$$n=2\sum_a\phi_a^2,\qquad \tau=\frac12\cdot 2\sum_a|\nabla\phi_a|^2=\sum_a|\nabla\phi_a|^2,\qquad \tau_W=\frac{|\nabla n|^2}{8n},$$

and $\tau_{\rm unif}$ is the kinetic-energy density of a uniform electron gas of the local density $n$.

Eight noninteracting electrons occupy the lowest levels of $v(r)=\tfrac12\omega^2r^2$ in three dimensions.

(a) Show that $\alpha$ at the centre is about 2.07, whatever the value of $\omega>0$.

(b) Find $\alpha$ at every distance from the centre. Is the central value typical of the system?

(c) Evaluate the quantities that enter (a) for $\omega=0.5$ hartree.

## Hints

1. The trap separates into three one-dimensional oscillators. Count the states in the two lowest levels.
2. At the centre, ask of each orbital two separate questions: does it have a value there, and does it have a slope there?
3. The gradient of a smooth, spherically symmetric density vanishes at the centre. What does this do to $\tau_W$?
4. Obtain $\tau_{\rm unif}$ by filling a Fermi sphere, then compare the powers of $\omega$ in numerator and denominator.
5. For (b), use $q=\omega r^2$ as the variable and take the factor $\phi_s^2$ out of every expression. The cubic terms in $\tau-\tau_W$ cancel.

## Solution

### The occupied orbitals

The levels of the separable trap are $(n_x+n_y+n_z+\tfrac32)\omega$. The lowest has one state and the next has three, so two electrons per state give $2+6=8$ electrons. The next level lies $\omega$ higher, and the filling is therefore unique. The orbitals are

$$\phi_s=\left(\frac{\omega}{\pi}\right)^{3/4}e^{-\omega r^2/2},\qquad \phi_i=\sqrt{2\omega}\,x_i\,\phi_s\quad(i=x,y,z).$$

To verify them, start from $\nabla\phi_s=-\omega\mathbf r\,\phi_s$. Taking the divergence gives $\nabla^2\phi_s=(-3\omega+\omega^2r^2)\phi_s$, so that

$$-\tfrac12\nabla^2\phi_s+\tfrac12\omega^2r^2\phi_s=\tfrac32\omega\,\phi_s .$$

For the p states, the product rule gives

$$\nabla^2(x_i\phi_s)=x_i\nabla^2\phi_s+2\,\partial_i\phi_s=(-5\omega+\omega^2r^2)\,x_i\phi_s ,$$

and the energy is $\tfrac52\omega$. The Gaussian $\phi_s^2$ has unit norm and $\langle x_i^2\rangle=1/(2\omega)$, which fixes the factor $\sqrt{2\omega}$.

### The reference: a uniform gas

With two spins per wave vector and all states filled up to $k_F$,

$$n=2\,\frac{4\pi k_F^3/3}{(2\pi)^3}=\frac{k_F^3}{3\pi^2},\qquad
\tau_{\rm unif}=2\int_{k<k_F}\frac{d^3k}{(2\pi)^3}\,\frac{k^2}{2}=\frac{4\pi}{8\pi^3}\,\frac{k_F^5}{5}=\frac{k_F^5}{10\pi^2}.$$

Replacing $k_F^3$ by $3\pi^2n$ in the second result gives $\tau_{\rm unif}=\tfrac{3}{10}\,n\,k_F^2$, that is

$$\tau_{\rm unif}=C\,n^{5/3},\qquad C=\tfrac{3}{10}(3\pi^2)^{2/3}=2.8712 .$$

### (a) The centre

The p orbitals vanish at the origin, so the density there comes from the s pair:

$$n(0)=2\phi_s^2(0)=2\left(\frac{\omega}{\pi}\right)^{3/2}.$$

The slopes behave the other way round. The s orbital is flat at the origin, while $\nabla\phi_i=\sqrt{2\omega}\,(\mathbf e_i\phi_s+x_i\nabla\phi_s)$ reduces to $\sqrt{2\omega}\,\phi_s(0)\,\mathbf e_i$. Three such orbitals give

$$\tau(0)=3\cdot 2\omega\,\phi_s^2(0)=6\omega\left(\frac{\omega}{\pi}\right)^{3/2}=3\omega\,n(0).$$

Since $\nabla n=0$ at the centre and $n(0)\neq0$, $\tau_W(0)=0$. The indicator is then

$$\alpha(0)=\frac{6\omega(\omega/\pi)^{3/2}}{C\,2^{5/3}(\omega/\pi)^{5/2}}=\frac{6\pi}{2^{5/3}C}=\frac{20\pi}{2^{5/3}(3\pi^2)^{2/3}} .$$

The frequency has cancelled. Cubing the last form gives

$$\alpha(0)^3=\frac{8000\,\pi^3}{32\cdot 9\,\pi^4}=\frac{250}{9\pi},\qquad\text{so}\qquad \boxed{\alpha(0)=\left(\frac{250}{9\pi}\right)^{1/3}\approx 2.07}$$

The cancellation follows from the trap having a single length, $\omega^{-1/2}$. Each orbital has the form $\omega^{3/4}f(\sqrt\omega\,\mathbf r)$. Densities therefore scale as $\omega^{3/2}$, and two gradients add a factor $\omega$, so $\tau$ and $\tau_W$ scale as $\omega^{5/2}$. The reference scales as $(\omega^{3/2})^{5/3}=\omega^{5/2}$ too. Hence $\alpha$ depends on position through $\sqrt\omega\,r$ alone. At a fixed nonzero distance it does change with $\omega$; at the centre it cannot.

A numerical diagonalization on a grid with a spacing of 0.2 bohr, held fixed while $\omega$ takes the values 0.25, 0.5, 1 and 4 hartree, gives $\alpha(0)=2.06783$ each time, in agreement with the closed form.

**What the value means.** If a single orbital $\phi$ holds both electrons, then $n=2\phi^2$ and $\nabla n=4\phi\nabla\phi$, so $\tau_W=16\phi^2|\nabla\phi|^2/(16\phi^2)=|\nabla\phi|^2=\tau$ and $\alpha=0$. With several orbitals, the Cauchy–Schwarz inequality gives

$$|\nabla n|^2=16\Big|\sum_a\phi_a\nabla\phi_a\Big|^2\le 16\sum_a\phi_a^2\sum_a|\nabla\phi_a|^2=8n\tau ,$$

so $\tau\ge\tau_W$ and $\alpha\ge0$. The uniform gas has $\alpha=1$. At the centre of the trap only the s orbital contributes to the density, yet $\alpha$ is not zero: the p electrons contribute nothing to $n$ there but supply all of $\tau$, and the resulting $\alpha$ lies above the uniform-gas value.

**The form of $\tau$ matters.** The density $-\tfrac12\cdot2\sum_a\phi_a\nabla^2\phi_a$ integrates to the same kinetic energy. At the centre its p terms vanish with $\phi_i$, and the s term gives $3\omega\,\phi_s^2(0)$, half of the value found above. Used in the same ratio, it would give about 1.03. The result 2.07 belongs to the positive form $\tfrac12|\nabla\phi|^2$, which is the one in the definition of $\alpha$.

### (b) The whole profile

Let $q=\omega r^2$. Summing the squares of the orbitals,

$$n=2\phi_s^2+2\cdot2\omega r^2\phi_s^2=2\phi_s^2(1+2q).$$

Away from the centre, $\nabla\phi_i=\sqrt{2\omega}\,\phi_s(\mathbf e_i-\omega x_i\mathbf r)$. Its square contains $1-2\omega x_i^2+\omega^2x_i^2r^2$, and the sum over $i$ is $3-2q+q^2$. The s orbital adds $\omega^2r^2\phi_s^2=\omega q\,\phi_s^2$. Together,

$$\tau=\omega\phi_s^2\left[q+2(3-2q+q^2)\right]=\omega\phi_s^2\,(6-3q+2q^2).$$

For $\tau_W$ the density gradient is needed. With $\nabla\phi_s^2=-2\omega\mathbf r\,\phi_s^2$ and $\nabla(2q)=4\omega\mathbf r$,

$$\nabla n=2\phi_s^2\left[-2\omega\mathbf r(1+2q)+4\omega\mathbf r\right]=4\omega\mathbf r\,\phi_s^2(1-2q),$$

$$\tau_W=\frac{16\,\omega^2r^2\phi_s^4(1-2q)^2}{16\,\phi_s^2(1+2q)}=\omega\phi_s^2\,\frac{q(1-2q)^2}{1+2q}.$$

Over the common denominator $1+2q$, the numerator of $\tau-\tau_W$ is

$$(6-3q+2q^2)(1+2q)-q(1-2q)^2=(6+9q-4q^2+4q^3)-(q-4q^2+4q^3)=6+8q ,$$

and therefore

$$\tau-\tau_W=\omega\phi_s^2\,\frac{6+8q}{1+2q}.$$

The reference is $\tau_{\rm unif}=C\,2^{5/3}\phi_s^{10/3}(1+2q)^{5/3}$. The ratio contains $\phi_s^{2-10/3}=\phi_s^{-4/3}=(\pi/\omega)\,e^{2q/3}$, whose factor $1/\omega$ cancels the explicit $\omega$. With $6\pi/(2^{5/3}C)=\alpha(0)$,

$$\alpha(q)=\alpha(0)\,\frac{\left(1+\tfrac43q\right)e^{2q/3}}{(1+2q)^{8/3}} .$$

To find the extrema, differentiate the logarithm:

$$\frac{d\ln\alpha}{dq}=\frac{4}{3+4q}+\frac23-\frac{16}{3(1+2q)} .$$

At $q=0$ this equals $\tfrac43+\tfrac23-\tfrac{16}{3}=-\tfrac{10}{3}$. Close to the centre $\alpha\approx\alpha(0)(1-\tfrac{10}{3}\omega r^2)$, so the centre is a local maximum. Setting the derivative to zero and multiplying by $3(3+4q)(1+2q)$, which is positive, gives

$$12(1+2q)+2(3+10q+8q^2)-16(3+4q)=16q^2-20q-30=0 .$$

The positive root is $q=(5+\sqrt{145})/8=2.130$, where $\alpha=0.393$. Farther out $\alpha$ rises again and grows without bound: $\tau-\tau_W$ approaches $4\omega\phi_s^2$ and so falls as $e^{-q}$, whereas $n^{5/3}$ falls as $e^{-5q/3}$ times a power of $q$. A large $\alpha$ in the tail thus reflects a vanishing reference, not a large kinetic energy.

The indicator passes through 1 at $q=0.306$ and at $q=5.79$. The central value is not typical: as the numbers in (c) show, most of the electrons sit between these two radii, where $\alpha<1$.

### (c) Numbers for $\omega=0.5$ hartree

This is a round model value. The trap length is $\omega^{-1/2}=1.414$ bohr. At the centre,

- $n(0)=2(0.5/\pi)^{3/2}=0.1270$ bohr$^{-3}$;
- $\tau(0)=3\omega\,n(0)=1.5\times0.12699=0.1905$ hartree/bohr$^3$;
- $\tau_{\rm unif}(0)=2.8712\times(0.12699)^{5/3}=0.0921$ hartree/bohr$^3$;
- $\alpha(0)=0.19048/0.09212=2.068$.

The radii follow from $r=\sqrt{q/\omega}$. The minimum lies at $\sqrt{2.1302/0.5}=2.06$ bohr, and $\alpha=1$ at 0.78 and 3.40 bohr. The inner region with $\alpha>1$ holds 0.287 electrons and the outer one 0.264. The remaining $8-0.287-0.264=7.45$ electrons, or 93% of the total, lie where $\alpha<1$. For an integrated energy, the centre therefore carries little weight. The value 2.07 is more useful as a pointwise check of an implementation of $\tau$, because it is known in closed form.

## Variation 1: a trap with three different frequencies

*Let $v=\tfrac12\sum_i\omega_i^2x_i^2$. What becomes of $\alpha(0)$?*

The lowest orbital is now $\phi_0=\prod_i(\omega_i/\pi)^{1/4}e^{-\omega_ix_i^2/2}$, and the three p-like orbitals are $\sqrt{2\omega_i}\,x_i\phi_0$. They remain the occupied ones as long as the highest of them, $\omega_{\max}$ above the ground level, lies below the lowest state with two quanta, $2\omega_{\min}$ above it. The condition is $\omega_{\max}<2\omega_{\min}$.

Let $\bar\omega=\tfrac13\sum_i\omega_i$ and $g=(\omega_x\omega_y\omega_z)^{1/3}$. Then $\phi_0^2(0)=(g/\pi)^{3/2}$, and the steps of part (a) give

$$n(0)=2\left(\frac g\pi\right)^{3/2},\qquad \tau(0)=\sum_i2\omega_i\,\phi_0^2(0)=6\bar\omega\left(\frac g\pi\right)^{3/2}.$$

By reflection symmetry $\nabla n(0)=0$ still holds, so

$$\alpha(0)=\left(\frac{250}{9\pi}\right)^{1/3}\frac{\bar\omega}{g}.$$

An arithmetic mean is never smaller than the geometric mean, so anisotropy with this filling can only raise the value. For frequencies 0.8, 1 and 1.25 hartree the ratio is 1.0167 and $\alpha(0)=2.0678\times1.0167=2.102$. The numerical diagonalization gives the same value.

The rise is also limited. As a function of any one frequency, $\bar\omega/g$ first falls and then rises, so its largest value is reached with each frequency at an end of the allowed range. The candidates are frequencies in the ratio $1:1:2$, with $(4/3)/2^{1/3}=1.058$, and $1:2:2$, with $(5/3)/4^{1/3}=1.050$. While the filling lasts, $\alpha(0)$ therefore stays less than 6% above the isotropic value.

## Variation 2: electrons that repel each other

*Does the independence of frequency survive Coulomb repulsion?*

Measure lengths in units of the trap length, $\mathbf r=\mathbf s/\sqrt\omega$, and divide the Hamiltonian by $\omega$. The kinetic and trap terms lose their frequency, but $1/r_{ij}=\sqrt\omega/s_{ij}$ leaves

$$\frac{H}{\omega}=\sum_i\left(-\tfrac12\nabla_{s_i}^2+\tfrac12s_i^2\right)+\frac{1}{\sqrt\omega}\sum_{i<j}\frac1{s_{ij}} .$$

The coupling $\omega^{-1/2}$ is the trap length in bohr. Interaction brings in a second length, and the scaling argument no longer protects $\alpha(0)$. The noninteracting value is recovered in the limit of tight confinement, $\omega\to\infty$.

The size of the effect can be estimated from a self-consistent Kohn–Sham calculation with the Hartree potential and local-density exchange. Correlation is left out, so these are mean-field estimates. The potential stays spherical and finite at the centre, hence $\tau_W(0)=0$ as before, and $\alpha(0)$ changes by the factor (ratio of $\tau$)/(ratio of $n$)$^{5/3}$, both ratios being taken to the noninteracting values at the same $\omega$.

| $\omega$ (hartree) | $n(0)$ ratio | $\tau(0)$ ratio | $\alpha(0)$ |
|---|---|---|---|
| 0.5 | 0.318 | 0.217 | 3.03 |
| 5 | 0.661 | 0.566 | 2.33 |
| 50 | 0.872 | 0.826 | 2.15 |

In this approximation the repulsion raises $\alpha(0)$ by 46% over the noninteracting value at 0.5 hartree, and by 4% at 50 hartree. The size of the rise depends on how exchange is treated: with Hartree–Fock orbitals it is roughly 1.5 to 2.5 times as large as in the table, at 0.5 as well as at 50 hartree. The table thus shows the direction of the effect and its order of magnitude, not an exact amount. A common swelling of all orbitals does not explain the rise. If every length grew by a factor $\gamma$, $n$ would change by $\gamma^{-3}$ and $\tau$ by $\gamma^{-5}$, and $\alpha(0)$ would stay the same. For the density ratio 0.318, such a uniform swelling would give a $\tau$ ratio of $0.318^{5/3}=0.148$, while the calculation gives 0.217. The calculation therefore rules out a single stretching factor shared by all orbitals. Since $n(0)$ comes from the s orbital and $\tau(0)$ from the p orbitals, these two ratios alone do not tell whether the s and p orbitals merely stretch by different factors or also change shape.

For weak coupling the same calculation gives $\alpha(0)\approx2.068+0.541\,\omega^{-1/2}$, with $\omega$ in hartree. At 50 hartree this yields 2.144, close to the full 2.147. At 0.5 hartree it yields 2.83 against 3.03, so the linear law is then only a rough guide.

**Relation to real dots.** For carriers of effective mass $m^*$ in a medium of relative permittivity $\varepsilon$, the same equations hold in effective atomic units. With the rough values $m^*\approx0.07$ and $\varepsilon\approx13$ of GaAs, the effective hartree is about 11 meV and the effective bohr about 10 nm. The example $\omega=0.5$ then stands for a level spacing of 5 to 6 meV, a plausible scale for a gate-defined dot. Two assumptions fail there. Repulsion is strong, and at this $\omega$ the estimate with local exchange moves $\alpha(0)$ from 2.07 to about 3.0. Such dots are also flat, with a vertical frequency far above twice the lateral one, so the third p state stays empty and the eight-electron filling used here does not apply. The isotropic trap is a test case for the indicator, not a model of that device.

The computed values, apart from the Hartree–Fock comparison, are in the numerical output below.

## Computed values

```
alpha at centre, closed form: 2.06783
alpha at centre, grid, omega = 0.25 hartree: 2.06783
alpha at centre, grid, omega = 0.50 hartree: 2.06783
alpha at centre, grid, omega = 1.00 hartree: 2.06783
alpha at centre, grid, omega = 4.00 hartree: 2.06783
uniform-gas constant, formula: 2.8712
uniform-gas constant, plane-wave sum: 2.8712
Example trap: omega = 0.5 hartree
trap length omega^(-1/2): 1.4142 bohr
n(0): 0.12699 bohr^-3
tau(0): 0.19048 hartree/bohr^3
tau_unif(0): 0.09212 hartree/bohr^3
alpha(0): 2.06783
minimum of alpha: 0.3926 at q = 2.1302
radius of the minimum: 2.0641 bohr
alpha = 1 at q = 0.3056 and q = 5.7904
alpha = 1 at r = 0.7819 bohr and r = 3.4031 bohr
electrons inside inner radius: 0.2874
electrons outside outer radius: 0.2640
anisotropic trap, omegas (0.8, 1.0, 1.25) hartree: alpha(0) = 2.1023
arithmetic over geometric mean frequency: 1.01667
With Hartree and local exchange (ratios to noninteracting):
omega =  0.5 hartree: n(0) ratio 0.3183, tau(0) ratio 0.2171, alpha(0) = 3.0263
omega =  5.0 hartree: n(0) ratio 0.6612, tau(0) ratio 0.5659, alpha(0) = 2.3318
omega = 50.0 hartree: n(0) ratio 0.8720, tau(0) ratio 0.8263, alpha(0) = 2.1466
weak-coupling slope d alpha(0)/d omega^(-1/2): 0.541 hartree^(1/2)
```
